# Refractive Indices of the Vacuum in a Transverse Magnetic Field: a numerical check

```python
"""Vacuum birefringence from the one-loop Euler-Heisenberg Lagrangian.

Result under test, for light travelling at right angles to a static field B0:
    n_par  = 1 + 7 alpha beta^2 / (90 pi)   (wave electric field along B0)
    n_perp = 1 + 4 alpha beta^2 / (90 pi)   (wave electric field across B0)
    n_par - n_perp = alpha beta^2 / (30 pi)
alpha: fine-structure constant; beta = B0/Bc; Bc = m^2 c^3/(e hbar) in Gaussian
units, equal to m^2 c^2/(e hbar) in SI units.  Weak-field Lagrangian (Gaussian):
    L = F/(8 pi) + kappa (F^2 + 7 G^2),  F = E^2 - B^2,  G = E.B,
    kappa = e^4 hbar / (360 pi^2 m^4 c^7);  q = 16 pi kappa B0^2.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const

mp.mp.dps = 50
alpha = const.alpha

# --- Symbolic test: quartic part of the proper-time integrand ---------------
t, x, y = sp.symbols("t x y")
coth_series = sp.series(t * sp.cosh(t) / sp.sinh(t), t, 0, 6).removeO()
cot_series = sp.series(t * sp.cos(t) / sp.sin(t), t, 0, 6).removeO()
product = sp.expand(coth_series.subs(t, t * x) * cot_series.subs(t, t * y))
quartic = product.coeff(t, 4)
assert sp.expand(quartic + ((x**2 - y**2)**2 + 7 * x**2 * y**2) / 45) == 0
assert sp.expand(product.coeff(t, 2) - (x**2 - y**2) / 3) == 0

# --- Symbolic test: linear response of the quartic Lagrangian ---------------
E = sp.Matrix(sp.symbols("E1:4"))
B = sp.Matrix(sp.symbols("B1:4"))
B0, kap = sp.symbols("B0 kappa", positive=True)
F = E.dot(E) - B.dot(B)
G = E.dot(B)
L_weak = F / (8 * sp.pi) + kap * (F**2 + 7 * G**2)
background = {E[0]: 0, E[1]: 0, E[2]: 0, B[0]: 0, B[1]: 0, B[2]: B0}
D = sp.Matrix([4 * sp.pi * sp.diff(L_weak, v) for v in E])
H = sp.Matrix([-4 * sp.pi * sp.diff(L_weak, v) for v in B])
q_sym = 16 * sp.pi * kap * B0**2
electric = D.jacobian(E).subs(background)
magnetic = H.jacobian(B).subs(background)
electric_expected = sp.diag(1 - q_sym, 1 - q_sym, 1 + sp.Rational(5, 2) * q_sym)
magnetic_expected = sp.diag(1 - q_sym, 1 - q_sym, 1 - 3 * q_sym)
assert (electric - electric_expected).applyfunc(sp.simplify) == sp.zeros(3)
assert (magnetic - magnetic_expected).applyfunc(sp.simplify) == sp.zeros(3)
assert D.jacobian(B).subs(background) == sp.zeros(3)
assert H.jacobian(E).subs(background) == sp.zeros(3)

# --- Full proper-time Lagrangian, fields in units of Bc, L in Bc^2 ----------
# Gauss-Laguerre quadrature; E is tiny here, so the poles of cot lie far
# beyond the last node and the integrand is smooth on all nodes.
nodes, weights = np.polynomial.laguerre.laggauss(60)
rule = [(mp.mpf(float(s)), mp.mpf(float(w))) for s, w in zip(nodes, weights)]
alpha_mp = mp.mpf(alpha)


def full_lagrangian(fields):
    e_vec, b_vec = fields[:3], fields[3:]
    e_sq = sum(v * v for v in e_vec)
    b_sq = sum(v * v for v in b_vec)
    e_dot_b = sum(u * v for u, v in zip(e_vec, b_vec))
    diff = b_sq - e_sq
    a = mp.sqrt((diff + mp.sqrt(diff**2 + 4 * e_dot_b**2)) / 2)
    b = abs(e_dot_b) / a
    total = mp.mpf(0)
    for s, w in rule:
        xa, yb = a * s, b * s
        cot_factor = yb * mp.cot(yb) if yb != 0 else mp.mpf(1)
        bracket = xa * mp.coth(xa) * cot_factor - 1 - (xa**2 - yb**2) / 3
        total += w * bracket / s**3
    return -diff / (8 * mp.pi) - alpha_mp / (8 * mp.pi**2) * total


def numerical_hessian(beta):
    """Second derivatives in (Ex,Ey,Ez,Bx,By,Bz) at E=0, B=(0,0,beta)."""
    step = mp.mpf(10)**(-7)
    base = [mp.mpf(0)] * 5 + [mp.mpf(beta)]

    def shifted(*moves):
        fields = list(base)
        for index, sign in moves:
            fields[index] += sign * step
        return full_lagrangian(fields)

    centre = full_lagrangian(base)
    hess = mp.matrix(6, 6)
    for i in range(6):
        hess[i, i] = (shifted((i, 1)) + shifted((i, -1)) - 2 * centre) / step**2
        for j in range(i):
            mixed = (shifted((i, 1), (j, 1)) + shifted((i, -1), (j, -1))
                     - shifted((i, 1), (j, -1)) - shifted((i, -1), (j, 1)))
            hess[i, j] = hess[j, i] = mixed / (4 * step**2)
    return hess


def x_cross(v):
    """Unit vector along x (propagation direction) crossed into v."""
    return [mp.mpf(0), -v[2], v[1]]


def wave_residual(n, e_wave, hess):
    """n k x h + d, which vanishes for a plane wave of index n."""
    b_wave = [n * v for v in x_cross(e_wave)]
    wave = e_wave + b_wave
    response = [4 * mp.pi * sum(hess[i, j] * wave[j] for j in range(6))
                for i in range(6)]
    d_wave = response[:3]
    h_wave = [-v for v in response[3:]]
    return [n * u + v for u, v in zip(x_cross(h_wave), d_wave)]


def weights_from_full_integral(beta):
    """(n-1) divided by alpha beta^2/(90 pi), for e along and across B0."""
    hess = numerical_hessian(beta)
    result = []
    for axis in (2, 1):
        e_wave = [mp.mpf(int(i == axis)) for i in range(3)]
        n = mp.findroot(lambda v: wave_residual(v, e_wave, hess)[axis],
                        (mp.mpf(1), mp.mpf("1.001")))
        # All three components must vanish: the polarization is a true mode.
        assert max(abs(r) for r in wave_residual(n, e_wave, hess)) < 1e-15
        result.append(float((n - 1) * 90 * mp.pi / (alpha_mp * mp.mpf(beta)**2)))
    return result


full = {beta: weights_from_full_integral(beta) for beta in (0.01, 0.02, 0.1)}
for position, weight in enumerate((7, 4)):
    for beta, found in full.items():
        # The next term of the weak-field expansion is of relative order beta^2.
        assert abs(found[position] / weight - 1) < 3 * beta**2
    growth = (full[0.02][position] - weight) / (full[0.01][position] - weight)
    assert abs(growth - 4) < 0.1

# --- Physical coefficient: Gaussian units against the ratio B0/Bc -----------
e_esu = const.e * const.c * 10
hbar_cgs = const.hbar * 1e7
m_cgs = const.m_e * 1e3
c_cgs = const.c * 1e2
kappa = e_esu**4 * hbar_cgs / (360 * np.pi**2 * m_cgs**4 * c_cgs**7)
gauss_per_tesla = 1e4
q_one_tesla = 16 * np.pi * kappa * gauss_per_tesla**2
B_crit = const.m_e**2 * const.c**2 / (const.e * const.hbar)
coefficient = alpha / (30 * np.pi * B_crit**2)
assert abs(0.75 * q_one_tesla / coefficient - 1) < 1e-7
assert round(coefficient * 1e24) == 4

# --- Ellipse axis ratio measured on a sampled field trajectory --------------
test_delay = 0.4
phase = np.linspace(0, 2 * np.pi, 200001)
radius = np.hypot(np.cos(phase), np.cos(phase - test_delay))
axis_ratio = radius.min() / radius.max()
assert abs(axis_ratio - np.tan(test_delay / 2)) < 1e-6

# --- Worked example ---------------------------------------------------------
field = 5.0
wavelength = 1000e-9
path = 1.0e5
beta_ex = field / B_crit
unit = alpha * beta_ex**2 / (90 * np.pi)
delta_n = coefficient * field**2
retardation = 2 * np.pi * delta_n * path / wavelength
ellipticity = np.tan(retardation / 2)
photon_energy = const.h * const.c / wavelength
photon_ratio = photon_energy / (const.m_e * const.c**2)

print(f"fine-structure constant alpha = {alpha:.6e} (dimensionless)")
print(f"critical field Bc = {B_crit:.4e} T")
print(f"kappa = {kappa:.4e} cm^3/erg")
print(f"q at 1 T = {q_one_tesla:.4e} (dimensionless)")
print(f"(n_par - 1)/B0^2 = {7 * coefficient / 3:.3e} T^-2")
print(f"(n_perp - 1)/B0^2 = {4 * coefficient / 3:.3e} T^-2")
print(f"birefringence/B0^2 = {coefficient:.3e} T^-2")
print("Weights (n-1)*90*pi/(alpha*beta^2) from the full integral:")
for beta, found in full.items():
    print(f"  beta = {beta:.2f}: e along B0 {found[0]:.5f}, across {found[1]:.5f}")
print("Worked example:")
print(f"  field B0 = {field:.1f} T")
print(f"  wavelength = {wavelength * 1e9:.0f} nm")
print(f"  path in field = {path / 1e3:.0f} km")
print(f"  beta = B0/Bc = {beta_ex:.3e} (dimensionless)")
print(f"  photon energy = {photon_energy / const.e:.3f} eV")
print(f"  photon energy/(m c^2) = {photon_ratio:.3e} (dimensionless)")
print(f"  n_par - 1 = {7 * unit:.3e} (dimensionless)")
print(f"  n_perp - 1 = {4 * unit:.3e} (dimensionless)")
print(f"  n_par - n_perp = {delta_n:.3e} (dimensionless)")
print(f"  phase retardation = {retardation:.3e} rad")
print(f"  ellipticity at 45 degrees = {ellipticity:.3e} (axis ratio)")
print("checks complete")
```

It prints:

```
fine-structure constant alpha = 7.297353e-03 (dimensionless)
critical field Bc = 4.4140e+09 T
kappa = 1.0541e-33 cm^3/erg
q at 1 T = 5.2987e-24 (dimensionless)
(n_par - 1)/B0^2 = 9.273e-24 T^-2
(n_perp - 1)/B0^2 = 5.299e-24 T^-2
birefringence/B0^2 = 3.974e-24 T^-2
Weights (n-1)*90*pi/(alpha*beta^2) from the full integral:
  beta = 0.01: e along B0 6.99963, across 3.99931
  beta = 0.02: e along B0 6.99852, across 3.99726
  beta = 0.10: e along B0 6.96366, across 3.93401
Worked example:
  field B0 = 5.0 T
  wavelength = 1000 nm
  path in field = 100 km
  beta = B0/Bc = 1.133e-09 (dimensionless)
  photon energy = 1.240 eV
  photon energy/(m c^2) = 2.426e-06 (dimensionless)
  n_par - 1 = 2.318e-22 (dimensionless)
  n_perp - 1 = 1.325e-22 (dimensionless)
  n_par - n_perp = 9.935e-23 (dimensionless)
  phase retardation = 6.242e-11 rad
  ellipticity at 45 degrees = 3.121e-11 (axis ratio)
checks complete
```
